# BGK and Shakhov Models: The Prandtl Number of a Monatomic Gas: a numerical check

```python
"""
Result under test: the BGK kinetic equation with one relaxation time tau has
Prandtl number Pr = cp*mu/k = 1 for every tau; Boltzmann collisions give 2/3
(exact for Maxwell molecules, lowest order for any cross-section); Shakhov's
heat-flux correction gives whatever Pr is put in, here 2/3.
Symbols: mu viscosity, k conductivity, cp heat capacity per mass at constant
pressure, R = kB/m gas constant per mass, p pressure, T temperature,
c molecular velocity relative to the flow, q heat flux, U wall speed, L gap.
Peak heating of Couette flow between equal-temperature walls, in the limit of
a mean free path much smaller than L: Pr*U^2/(8*cp).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.special import roots_genlaguerre, eval_genlaguerre

PR_GAS = 2.0 / 3.0


# ---- decay rates of stress and heat flux, far from equilibrium ----
def relaxation_rates(prandtl):
    """Moments of (target - f), tau = 1, for a two-stream gas on a grid."""
    axis = np.linspace(-11.0, 11.0, 56)
    cell = (axis[1] - axis[0]) ** 3
    v = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)

    def maxwellian(density, drift, theta):
        c2 = ((v - np.array(drift)[:, None]) ** 2).sum(0)
        return density * np.exp(-c2 / (2 * theta)) / (2 * np.pi * theta) ** 1.5

    f = (maxwellian(0.7, [0.6, 0.2, 0.0], 0.8)
         + maxwellian(0.3, [-1.0, 0.5, 0.3], 1.5))
    rho = f.sum() * cell
    drift = (v * f).sum(1) * cell / rho
    c = v - drift[:, None]
    c2 = (c ** 2).sum(0)
    theta = (c2 * f).sum() * cell / (3 * rho)
    pressure = rho * theta

    def heat_flux(h):
        return 0.5 * (c * c2 * h).sum(1) * cell

    def stress(h):
        tensor = (c * h) @ c.T * cell
        return tensor - np.eye(3) * np.trace(tensor) / 3

    q = heat_flux(f)
    factor = 1 + ((1 - prandtl) * (q @ c) * (c2 / theta - 5)
                  / (5 * pressure * theta))
    change = maxwellian(rho, drift, theta) * factor - f
    conserved = np.array([change.sum(), *(c * change).sum(1),
                          (c2 * change).sum()]) * cell
    assert np.max(np.abs(conserved)) < 1e-7
    stress_f, stress_change = stress(f), stress(change)
    stress_rate = -np.sum(stress_change * stress_f) / np.sum(stress_f ** 2)
    heat_rate = -(heat_flux(change) @ q) / (q @ q)
    assert np.allclose(stress_change, -stress_rate * stress_f, atol=1e-7)
    assert np.allclose(heat_flux(change), -heat_rate * q, atol=1e-7)
    return stress_rate, heat_rate


rates_bgk = relaxation_rates(1.0)
rates_shakhov = relaxation_rates(PR_GAS)
assert np.allclose(rates_bgk, [1.0, 1.0], atol=1e-6)
assert np.allclose(rates_shakhov, [1.0, PR_GAS], atol=1e-6)


# ---- transport coefficients from the spectrum of the kinetic operator ----
def hydrodynamic_diffusivities(prandtl, wavenumber=0.01, nodes=7):
    """Shear and thermal diffusivity in units R*T*tau, from eigenvalues."""
    x, w = np.polynomial.hermite_e.hermegauss(nodes)
    w = w / w.sum()
    c = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1)
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    c2 = (c ** 2).sum(0)
    # linearized target: density, velocity, temperature, then heat flux
    gain = np.ones((c2.size, c2.size)) + c.T @ c
    gain += np.outer(c2 - 3, c2 - 3) / 6
    for ci in c:
        q_kernel = ci * (c2 - 5) / 2
        gain += (1 - prandtl) * np.outer(ci * (c2 - 5) / 5, q_kernel)
    root = np.sqrt(weight)
    operator = gain * np.outer(root, root) - np.eye(c2.size)
    eig = np.linalg.eigvals(operator - 1j * wavenumber * np.diag(c[0]))
    slow = eig[np.argsort(-eig.real)[:5]]
    diffusive = slow[np.argsort(np.abs(slow.imag))[:3]]  # drops two sound modes
    d = np.sort(-diffusive.real) / wavenumber ** 2
    # the two shear modes coincide; the remaining one is thermal
    if d[1] - d[0] < d[2] - d[1]:
        return d[0], d[2]
    return d[2], d[0]


spectrum = {pr: hydrodynamic_diffusivities(pr) for pr in (1.0, 0.8, PR_GAS)}
for pr_input, (shear, thermal) in spectrum.items():
    # remaining error is of relative order wavenumber squared
    assert abs(shear - 1.0) < 2e-3
    assert abs(thermal - 1.0 / pr_input) < 2e-3
pr_bgk = spectrum[1.0][0] / spectrum[1.0][1]
pr_shakhov = spectrum[PR_GAS][0] / spectrum[PR_GAS][1]


# ---- Prandtl number of the Boltzmann equation by collision quadrature ----
def boltzmann_prandtl(speed_power, angular=lambda z: np.ones_like(z), terms=4):
    """Collision rate ~ g**speed_power * angular(cos chi); lists Pr by order."""
    xg, wg = roots_genlaguerre(6, 0.5)
    yr, wr = roots_genlaguerre(6, 0.5 + speed_power / 2)
    z, wz = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    grids = np.meshgrid(np.sqrt(xg), 2 * np.sqrt(yr), z, z, phi, indexing="ij")
    big, rel, cos_t, cos_chi, azimuth = [a.ravel() for a in grids]
    weight = np.einsum("a,b,c,d,e->abcde", wg, wr, wz, wz * angular(z),
                       np.ones(16) / 16).ravel()
    sin_t, sin_chi = np.sqrt(1 - cos_t ** 2), np.sqrt(1 - cos_chi ** 2)
    zero = np.zeros_like(big)
    centre = big * np.array([sin_t, zero, cos_t])
    before = rel * np.array([zero, zero, zero + 1])
    after = rel * np.array([sin_chi * np.cos(azimuth),
                            sin_chi * np.sin(azimuth), cos_chi])

    def heat_basis(c):
        s = (c ** 2).sum(0) / 2
        return np.array([eval_genlaguerre(n, 1.5, s) * c
                         for n in range(1, terms + 1)])

    def stress_basis(c):
        s = (c ** 2).sum(0) / 2
        tensor = c[:, None] * c[None] - np.eye(3)[:, :, None] * 2 * s / 3
        tensor = tensor.reshape(9, -1)
        return np.array([eval_genlaguerre(n, 2.5, s) * tensor
                         for n in range(terms)])

    def dissipation(basis):
        jump = (basis(centre + after / 2) + basis(centre - after / 2)
                - basis(centre + before / 2) - basis(centre - before / 2))
        return (jump * weight).reshape(terms, -1) @ jump.reshape(terms, -1).T

    heat, stress = dissipation(heat_basis), dissipation(stress_basis)
    result = []
    for n in range(1, terms + 1):
        conductivity = 7.5 ** 2 / 3 * np.linalg.inv(heat[:n, :n])[0, 0]
        viscosity = 10.0 ** 2 / 10 * np.linalg.inv(stress[:n, :n])[0, 0]
        result.append(2.5 * viscosity / conductivity)
    return result


def forward_peaked(z):
    return (1 + z) ** 2


pr_maxwell = boltzmann_prandtl(0.0)
pr_spheres = boltzmann_prandtl(1.0)
pr_forward = boltzmann_prandtl(1.0, forward_peaked)
assert np.allclose(pr_maxwell, PR_GAS, atol=1e-9)
assert np.allclose(boltzmann_prandtl(0.0, forward_peaked), PR_GAS, atol=1e-9)
assert abs(pr_spheres[0] - PR_GAS) < 1e-9
assert abs(pr_forward[0] - PR_GAS) < 1e-9
assert 0.65 < pr_spheres[-1] < PR_GAS
sonine_shift = pr_spheres[-1] - pr_spheres[-2]
assert abs(sonine_shift) < 5e-4


# ---- viscous heating, solved as a boundary-value problem ----
def peak_heating(brinkman, exponent):
    """Peak (T - Tw)/Tw with mu and k ~ T**exponent; brinkman = mu U^2/(k Tw)."""
    def slopes(y, state, stress):
        transport = state[1] ** exponent
        du = stress[0] / transport
        return np.vstack((du, -brinkman * state[2] / transport, stress[0] * du))

    def walls(left, right, stress):
        return np.array([left[0], right[0] - 1, left[1] - 1, right[1] - 1])

    y = np.linspace(0, 1, 41)
    guess = np.vstack((y, 1 + brinkman / 2 * y * (1 - y), y - 0.5))
    sol = solve_bvp(slopes, walls, y, guess, p=[1.0], tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.sol(np.linspace(0, 1, 201))[1].max() - 1


# ---- worked example: model gas in a sheared gap ----
mass_u, temperature, pressure_torr = 40.0, 300.0, 760.0
mu_gas, gap, speed = 22e-6, 50e-6, 100.0
mass = mass_u * const.atomic_mass
R = const.k / mass
cp = 2.5 * R
pressure = pressure_torr * const.torr
rho = pressure / (R * temperature)
k_gas = cp * mu_gas / PR_GAS

# strong heating: the peak must not depend on how mu varies with T
fast_speed = 1000.0
fast_rises = []
for exponent in (0.5, 1.0):
    for pr in (1.0, PR_GAS):
        rise = temperature * peak_heating(
            pr * fast_speed ** 2 / (cp * temperature), exponent)
        assert abs(rise / (pr * fast_speed ** 2 / (8 * cp)) - 1) < 1e-4
        fast_rises.append(rise)

closures = {
    "BGK, mu matched": (mu_gas / pressure, 1.0),
    "BGK, k matched": (k_gas / (cp * pressure), 1.0),
    "Shakhov": (mu_gas / pressure, PR_GAS),
}
table = {}
for name, (tau, pr) in closures.items():
    # diffusivities come from the kinetic spectrum, not from the closed formulas
    shear, thermal = spectrum[pr]
    mu = rho * R * temperature * tau * shear
    k = rho * cp * R * temperature * tau * thermal
    rise = temperature * peak_heating(mu * speed ** 2 / (k * temperature), 0.8)
    assert abs(rise / (pr * speed ** 2 / (8 * cp)) - 1) < 2e-3
    table[name] = (tau, mu, k, mu * speed / gap, mu * speed ** 2 / (2 * gap), rise)
assert abs(table["Shakhov"][1] / mu_gas - 1) < 2e-3
assert abs(table["Shakhov"][2] / k_gas - 1) < 2e-3
assert abs(table["BGK, mu matched"][2] / k_gas - 2 / 3) < 2e-3
assert abs(table["BGK, k matched"][1] / mu_gas - 3 / 2) < 3e-3

# ---- size of what the example neglects ----
free_path = mu_gas / pressure * np.sqrt(np.pi * R * temperature / 2)
jump_length = 1.25 / PR_GAS * free_path   # full accommodation, simple estimate, about 15% low
jump_effect = 4 * jump_length / gap
slip_effect = (1 - 2 * free_path / gap) ** 2 - 1
diameter = np.sqrt(5 / (16 * mu_gas) * np.sqrt(mass * const.k * temperature / np.pi))
covolume = 2 * np.pi / 3 * diameter ** 3 * pressure / (const.k * temperature)
shear_number = mu_gas / pressure * speed / gap
entry_length = speed / 2 * gap ** 2 / (np.pi ** 2 * k_gas / (rho * cp))
reynolds = rho * speed * gap / mu_gas
mach = speed / np.sqrt(5 / 3 * R * temperature)
scaled_flux = table["Shakhov"][4] / (pressure * np.sqrt(R * temperature))
slope = (1 - PR_GAS) * scaled_flux / 5
roots = np.roots([-slope, 0, 5 * slope, 1])
negative_speed = max(r.real for r in roots if abs(r.imag) < 1e-8)
assert negative_speed > 10
assert max(jump_effect, abs(slip_effect), covolume, shear_number) < 0.05

print(f"Decay rates stress, heat flux, BGK (1/tau): {rates_bgk[0]:.4f}, {rates_bgk[1]:.4f}")
print(f"Same, Shakhov (1/tau): {rates_shakhov[0]:.4f}, {rates_shakhov[1]:.4f}")
print(f"Pr from spectrum, BGK: {pr_bgk:.4f}")
print(f"Pr from spectrum, Shakhov: {pr_shakhov:.4f}")
print(f"Pr Boltzmann, Maxwell molecules, 4 terms: {pr_maxwell[-1]:.5f}")
print(f"Pr Boltzmann, hard spheres, 1 term: {pr_spheres[0]:.5f}")
print(f"Pr Boltzmann, hard spheres, 4 terms: {pr_spheres[-1]:.5f}")
print(f"  shift from 3 to 4 terms: {sonine_shift:.1e}")
print(f"Pr, forward-peaked scattering, 1 term: {pr_forward[0]:.5f}")
print(f"Atomic mass: {mass_u:.0f} u")
print(f"Wall temperature: {temperature:.0f} K")
print(f"Pressure: {pressure_torr:.0f} Torr = {pressure:.0f} Pa")
print(f"Gap: {gap * 1e6:.0f} um")
print(f"Wall speed: {speed:.0f} m/s")
print(f"Gas constant per mass R: {R:.2f} J/(kg K)")
print(f"Heat capacity cp: {cp:.2f} J/(kg K)")
print(f"Density: {rho:.3f} kg/m3")
print(f"Target viscosity: {mu_gas * 1e6:.2f} uPa s")
print(f"Target conductivity: {k_gas * 1e3:.2f} mW/(m K)")
for name, (tau, mu, k, stress, flux, rise) in table.items():
    print(f"{name}: tau = {tau * 1e9:.4f} ns")
    print(f"  mu = {mu * 1e6:.2f} uPa s, k = {k * 1e3:.2f} mW/(m K)")
    print(f"  wall stress = {stress:.1f} Pa, flux per wall = {flux:.0f} W/m2")
    print(f"  peak temperature rise = {rise:.3f} K")
print(f"Peak rise at {fast_speed:.0f} m/s, mu ~ T^0.5: BGK {fast_rises[0]:.2f} K, Pr=2/3 {fast_rises[1]:.2f} K")
print(f"Peak rise at {fast_speed:.0f} m/s, mu ~ T^1.0: BGK {fast_rises[2]:.2f} K, Pr=2/3 {fast_rises[3]:.2f} K")
print(f"Mean free path: {free_path * 1e9:.1f} nm")
print(f"Knudsen number: {free_path / gap:.5f}")
print(f"Temperature jump, rough estimate of change of rise: {100 * jump_effect:+.2f} %")
print(f"Velocity slip, rough estimate of change of rise: {100 * slip_effect:+.2f} %")
print(f"Hard-sphere Pr, change of rise: {100 * (pr_spheres[-1] / PR_GAS - 1):+.2f} %")
print(f"Finite density, covolume fraction: {100 * covolume:.2f} %")
print(f"Shear rate times tau: {shear_number:.2e}")
print(f"Thermal entry length: {entry_length * 1e3:.2f} mm")
print(f"Reynolds number: {reynolds:.0f}")
print(f"Mach number: {mach:.3f}")
print(f"Shakhov target negative beyond: {negative_speed:.1f} sqrt(RT)")
print("all assertions hold")
```

Running it gives:

```
Decay rates stress, heat flux, BGK (1/tau): 1.0000, 1.0000
Same, Shakhov (1/tau): 1.0000, 0.6667
Pr from spectrum, BGK: 1.0001
Pr from spectrum, Shakhov: 0.6667
Pr Boltzmann, Maxwell molecules, 4 terms: 0.66667
Pr Boltzmann, hard spheres, 1 term: 0.66667
Pr Boltzmann, hard spheres, 4 terms: 0.66073
  shift from 3 to 4 terms: -1.2e-04
Pr, forward-peaked scattering, 1 term: 0.66667
Atomic mass: 40 u
Wall temperature: 300 K
Pressure: 760 Torr = 101325 Pa
Gap: 50 um
Wall speed: 100 m/s
Gas constant per mass R: 207.86 J/(kg K)
Heat capacity cp: 519.65 J/(kg K)
Density: 1.625 kg/m3
Target viscosity: 22.00 uPa s
Target conductivity: 17.15 mW/(m K)
BGK, mu matched: tau = 0.2171 ns
  mu = 22.00 uPa s, k = 11.43 mW/(m K)
  wall stress = 44.0 Pa, flux per wall = 2200 W/m2
  peak temperature rise = 2.406 K
BGK, k matched: tau = 0.3257 ns
  mu = 33.00 uPa s, k = 17.15 mW/(m K)
  wall stress = 66.0 Pa, flux per wall = 3300 W/m2
  peak temperature rise = 2.406 K
Shakhov: tau = 0.2171 ns
  mu = 22.00 uPa s, k = 17.15 mW/(m K)
  wall stress = 44.0 Pa, flux per wall = 2200 W/m2
  peak temperature rise = 1.604 K
Peak rise at 1000 m/s, mu ~ T^0.5: BGK 240.54 K, Pr=2/3 160.36 K
Peak rise at 1000 m/s, mu ~ T^1.0: BGK 240.54 K, Pr=2/3 160.36 K
Mean free path: 68.0 nm
Knudsen number: 0.00136
Temperature jump, rough estimate of change of rise: +1.02 %
Velocity slip, rough estimate of change of rise: -0.54 %
Hard-sphere Pr, change of rise: -0.89 %
Finite density, covolume fraction: 0.25 %
Shear rate times tau: 4.34e-04
Thermal entry length: 0.62 mm
Reynolds number: 369
Mach number: 0.310
Shakhov target negative beyond: 55.7 sqrt(RT)
all assertions hold
```
